**Half-order silicon oxidation: time law, limits and neglected effects**

For molecular diffusion and an interface flux \(k\sqrt{C_i}\), the program tests \(t=[x^2+x\sqrt{x^2+L^2}+L^2\operatorname{asinh}(x/L)]/(2B)\). Here \(x\) is oxide thickness, \(t\) is time, \(C_i\) is the interface O\(_2\) concentration, \(B\) is the parabolic constant and \(L=B/R_0\), with \(R_0\) the initial rate. It asserts agreement with quadrature of a numerically solved flux balance, and of the inverse law with forward integration in time. Further assertions cover the thin and thick limits, the pressure order, the 5/4 bound on the rate ratio to a first-order reaction, and the sign of the offset in a linear-parabolic fit. Coupled atom kinetics test the square root and the thickness shift caused by finite dissociation speed, and a moving-boundary calculation tests that the quasi-steady error is linear in \(C_0/N\), the ratio of dissolved to incorporated oxygen. For the rough 1000 °C parameters, 20 nm takes 21.1 min at 760 Torr and 336.9 min at 7.6 Torr. A rough extra thin-film growth channel shortens the 760 Torr time by about 30%, the largest of the neglected effects sized.

## Numerical verification

```python
"""
Result under test: oxide growth with molecular diffusion and a half-order
interface reaction obeys
    t = [x^2 + x*sqrt(x^2 + L^2) + L^2*asinh(x/L)] / (2B),   x(0) = 0.
x: oxide thickness (nm), t: time (min), C0: dissolved O2 at the outer surface
(nm^-3), N: O2 molecules built into unit volume of oxide (nm^-3),
D: diffusion constant (nm^2/min), k: reaction constant, flux = k*sqrt(C),
R0 = k*sqrt(C0)/N: initial rate, B = 2*D*C0/N: parabolic constant, L = B/R0.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import wrightomega

# Rough typical inputs for dry oxidation of silicon near 1000 C
C0_cm, N_cm, D_cm, R0_in = 5e16, 2.2e22, 7e-9, 1.0
T = 1000.0 + zero_Celsius
C0, N, D = C0_cm * 1e-21, N_cm * 1e-21, D_cm * 1e14 * 60
k = R0_in * N / np.sqrt(C0)


def constants(c_out):
    r0 = k * np.sqrt(c_out) / N
    b = 2 * D * c_out / N
    return r0, b, b / r0


def time_formula(x, c_out=C0):
    r0, b, length = constants(c_out)
    return (x*x + x*np.hypot(x, length)
            + length**2 * np.arcsinh(x/length)) / (2*b)


def interface_ratio(x, c_out=C0, k_reac=k, rho=0.0):
    """Numerical root c = Ci/C0 of the flux balance.
    rho = atomic / molecular transport capacity (zero in the model)."""
    def balance(c):
        supply = (1 - c) + rho * (1 - np.sqrt(c))
        return supply - k_reac * np.sqrt(c_out * c) * x / (D * c_out)
    return brentq(balance, 0.0, 1.0, xtol=1e-15, rtol=1e-14)


def rate_numeric(x, c_out=C0, k_reac=k, rho=0.0):
    c = interface_ratio(x, c_out, k_reac, rho)
    return k_reac * np.sqrt(c_out * c) / N


def time_numeric(x, c_out=C0, k_reac=k, rho=0.0, start=0.0):
    return quad(lambda z: 1 / rate_numeric(z, c_out, k_reac, rho),
                start, x, epsabs=1e-10, epsrel=1e-10, limit=200)[0]


R0, B, L = constants(C0)
pressures = {760.0: C0, 7.6: C0 * 7.6 / 760.0}

# Time law against quadrature of the numerically solved flux balance
for c_out in pressures.values():
    for x in (1.0, 5.0, 20.0, 100.0, 500.0):
        assert np.isclose(time_formula(x, c_out), time_numeric(x, c_out),
                          rtol=1e-8)

# Explicit thickness against forward integration in time
def thickness(t, c_out=C0):
    _, b, length = constants(c_out)
    y = wrightomega(1 + 4*b*t/length**2)
    return length * (y - 1) / (2*np.sqrt(y))

t_check = 60.0
for c_out in pressures.values():
    run = solve_ivp(lambda t, y: [rate_numeric(y[0], c_out)],
                    (0, t_check), [0.0], rtol=1e-10, atol=1e-11)
    assert run.success
    assert np.isclose(run.y[0, -1], thickness(t_check, c_out), rtol=1e-7)

# Thin and thick limits against quadrature
x_thin, x_thick = 0.1 * L, 50 * L
thin = x_thin/R0 + x_thin**2/(2*B) + x_thin**3/(6*B*L)
assert abs(thin - time_numeric(x_thin)) < 1e-6 * L**2 / B
thick = x_thick**2/B + L**2/(2*B) * (np.log(2*x_thick/L) + 0.5)
assert abs(thick - time_numeric(x_thick)) < 1e-4 * L**2 / B

# Local pressure order against finite differences
def order_formula(x, c_out=C0):
    length = constants(c_out)[2]
    return 0.5 * (1 + x / np.hypot(x, length))

for x in (0.01*L, 0.3*L, L, 10*L):
    h = 1e-3
    slope = np.log(rate_numeric(x, C0*np.exp(h))
                   / rate_numeric(x, C0*np.exp(-h))) / (2*h)
    assert abs(slope - order_formula(x)) < 1e-6

# First-order reaction with the same initial rate and parabolic constant
k_first = k / np.sqrt(C0)
def rate_first_order(x):
    c_int = brentq(lambda c: D*(C0 - c) - k_first*c*x, 0, C0,
                   xtol=1e-18, rtol=1e-14)
    return k_first * c_int / N

best = minimize_scalar(lambda u: -rate_numeric(u*L)/rate_first_order(u*L),
                       bounds=(0.01, 10), method="bounded",
                       options={"xatol": 1e-7})
assert abs(-best.fun - 1.25) < 1e-8 and abs(best.x - 0.75) < 1e-3
t20_first = quad(lambda z: 1/rate_first_order(z), 0, 20)[0]

# Linear-parabolic fit to thicker films, extrapolated to zero thickness
x_fit = np.linspace(30, 200, 35)
t_fit = np.array([time_numeric(x) for x in x_fit])
quadratic, linear, t_at_zero = np.polyfit(x_fit, t_fit, 2)
assert t_at_zero > 0 and 1/linear > R0

# Atom kinetics at the interface: apparent reaction order in O2
def atom_flux(c, kd, kr, ka):
    a = brentq(lambda z: kd*c - kr*z*z - ka*z/2, 0, np.sqrt(kd*c/kr),
               xtol=1e-16, rtol=1e-14)
    return ka * a / 2

def reaction_order(ka):
    h = 0.01
    return np.log(atom_flux(np.exp(h), 1, 1, ka)
                  / atom_flux(np.exp(-h), 1, 1, ka)) / (2*h)

order_slow, order_fast = reaction_order(1e-3), reaction_order(1e3)
assert abs(order_slow - 0.5) < 1e-3 and abs(order_fast - 1) < 1e-3
assert np.isclose(atom_flux(4.0, 3.0, 2.0, 1e-4),
                  0.5e-4*np.sqrt(3.0/2.0)*np.sqrt(4.0), rtol=1e-4)

# Finite dissociation rate: coupled kinetics against a shift of thickness
shift = 10.0
kd = D / shift
kr = 1e6
ka = 2 * k * np.sqrt(kr / kd)
def rate_coupled(x):
    def balance(a):
        flux = ka * a / 2
        return kd*(C0 - flux*x/D) - kr*a*a - flux
    a = brentq(balance, 0, np.sqrt(kd*C0/kr), xtol=1e-16, rtol=1e-14)
    return ka * a / (2*N)

for x in (5.0, 20.0, 200.0):
    coupled = quad(lambda z: 1/rate_coupled(z), 0, x, epsrel=1e-10)[0]
    shifted = time_formula(x + shift) - time_formula(shift)
    assert np.isclose(coupled, shifted, rtol=1e-8)

# Moving-boundary diffusion with stored gas, lengths in L, times in L^2/B
def moving_boundary(eps, u_start=0.05, tau_end=1.0, cells=24):
    xi = np.linspace(0, 1, cells + 1)
    h = xi[1]
    def derivative(tau, y):
        c = np.concatenate(([1.0], y[:-1]))
        u = y[-1]
        root = np.sqrt(max(c[-1], 0.0))
        edge_slope = -2*u*root*(1 + eps*c[-1])
        ghost = c[-2] + 2*h*edge_slope
        full = np.append(c, ghost)
        second = (full[2:] - 2*full[1:-1] + full[:-2]) / h**2
        first = (full[2:] - full[:-2]) / (2*h)
        dc = second/(2*eps*u*u) + xi[1:]*root/u*first
        return np.append(dc, root)
    c_start = interface_ratio(u_start * L)
    initial = np.append(1 - (1 - c_start)*xi[1:], u_start)
    tau_start = time_numeric(u_start * L) * B / L**2
    sol = solve_ivp(derivative, (tau_start, tau_end), initial,
                    method="BDF", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1]

u_steady = thickness(L**2/B) / L
lag_a = 1 - moving_boundary(0.02)/u_steady
lag_b = 1 - moving_boundary(0.01)/u_steady
assert 0 < lag_b < 0.01 and abs(lag_a/lag_b - 2) < 0.1
storage_error = lag_b / 0.01 * C0 / N

# Neglected effects for a 20 nm film at 760 Torr
x_ex = 20.0
t_ex = time_formula(x_ex)
extra_rate, decay = 1.5, 7.0
t_extra = quad(lambda z: 1/(rate_numeric(z) + extra_rate*np.exp(-z/decay)),
               0, x_ex)[0]
t_native = time_numeric(x_ex, start=1.0)
t_dissociation = time_formula(x_ex + shift) - time_formula(shift)
rho_trial = 0.1
t_atoms = time_numeric(x_ex, rho=rho_trial)
E_act, dT = 2.0, 10.0
k_hot = k * np.exp(E_act*charge/k_boltzmann * (1/T - 1/(T + dT)))
t_hot = time_numeric(x_ex, k_reac=k_hot)

print(f"Input temperature: {T:.2f} K")
print(f"Input C0 at 760 Torr: {C0_cm:.2e} cm^-3")
print(f"Input N: {N_cm:.2e} cm^-3")
print(f"Input D: {D_cm:.2e} cm^2/s = {D:.3e} nm^2/min")
print(f"Reaction constant k: {k:.1f} nm^-0.5/min")
for p, c_out in pressures.items():
    r0, b, length = constants(c_out)
    print(f"P = {p:g} Torr: R0 = {r0:.4f} nm/min, B = {b:.3f} nm^2/min,"
          f" L = {length:.2f} nm")
    for x in (5.0, 10.0, 20.0, 50.0, 100.0):
        print(f"  x = {x:g} nm: t = {time_formula(x, c_out):.3f} min,"
              f" rate = {rate_numeric(x, c_out):.4f} nm/min,"
              f" Ci/C0 = {interface_ratio(x, c_out):.4f},"
              f" order = {order_formula(x, c_out):.4f}")
    parts = np.array([x_ex**2, x_ex*np.hypot(x_ex, length),
                      length**2*np.arcsinh(x_ex/length)]) / (2*b)
    print("  20 nm, terms x^2, x*sqrt, asinh: "
          + ", ".join(f"{part:.3f}" for part in parts) + " min")
    print(f"  20 nm: x/L = {x_ex/length:.4f},"
          f" asinh(x/L) = {np.arcsinh(x_ex/length):.4f}")
    print(f"  thickness after 60 min: {thickness(60, c_out):.3f} nm")
print(f"First-order law, same R0 and B, 20 nm: {t20_first:.3f} min")
print(f"Largest rate ratio half/first order: {-best.fun:.4f}"
      f" at x/L = {best.x:.3f}")
print("Linear-parabolic fit, 30 to 200 nm, 760 Torr:")
print(f"  fitted parabolic constant: {1/quadratic:.2f} nm^2/min")
print(f"  extrapolated initial rate: {1/linear:.4f} nm/min")
print(f"  extrapolated time at x = 0: {t_at_zero:.3f} min")
print(f"Reaction order, slow atom consumption: {order_slow:.4f}")
print(f"Reaction order, fast atom consumption: {order_fast:.4f}")
print("Neglected effects, 20 nm at 760 Torr:")
def report(label, value):
    print(f"  {label}: {value:.3f} min ({100*(value/t_ex - 1):+.1f} %)")
report(f"extra rate {extra_rate} nm/min, decay {decay:g} nm", t_extra)
report("native oxide of 1 nm", t_native)
report(f"dissociation shift D/kd = {shift:g} nm", t_dissociation)
report(f"atomic transport ratio {rho_trial}", t_atoms)
report(f"k raised by {dT:g} K at {E_act:g} eV, D and C0 fixed", t_hot)
print(f"C0/N: {C0/N:.2e}")
print(f"Diffusion time x^2/D at 20 nm: {x_ex**2/D*60:.2e} s")
print(f"Gas storage, relative thickness lag at x = {u_steady*L:.1f} nm:"
      f" {storage_error:.1e}")
print("verified")
```

Output:

```
Input temperature: 1273.15 K
Input C0 at 760 Torr: 5.00e+16 cm^-3
Input N: 2.20e+22 cm^-3
Input D: 7.00e-09 cm^2/s = 4.200e+07 nm^2/min
Reaction constant k: 3111.3 nm^-0.5/min
P = 760 Torr: R0 = 1.0000 nm/min, B = 190.909 nm^2/min, L = 190.91 nm
  x = 5 nm: t = 5.066 min, rate = 0.9742 nm/min, Ci/C0 = 0.9490, order = 0.5131
  x = 10 nm: t = 10.266 min, rate = 0.9490 nm/min, Ci/C0 = 0.9006, order = 0.5262
  x = 20 nm: t = 21.084 min, rate = 0.9007 nm/min, Ci/C0 = 0.8113, order = 0.5521
  x = 50 nm: t = 57.113 min, rate = 0.7718 nm/min, Ci/C0 = 0.5957, order = 0.6267
  x = 100 nm: t = 130.592 min, rate = 0.6051 nm/min, Ci/C0 = 0.3661, order = 0.7320
  20 nm, terms x^2, x*sqrt, asinh: 1.048, 10.055, 9.982 min
  20 nm: x/L = 0.1048, asinh(x/L) = 0.1046
  thickness after 60 min: 52.215 nm
P = 7.6 Torr: R0 = 0.1000 nm/min, B = 1.909 nm^2/min, L = 19.09 nm
  x = 5 nm: t = 57.113 min, rate = 0.0772 nm/min, Ci/C0 = 0.5957, order = 0.6267
  x = 10 nm: t = 130.592 min, rate = 0.0605 nm/min, Ci/C0 = 0.3661, order = 0.7320
  x = 20 nm: t = 336.897 min, rate = 0.0401 nm/min, Ci/C0 = 0.1605, order = 0.8617
  x = 50 nm: t = 1516.999 min, rate = 0.0184 nm/min, Ci/C0 = 0.0340, order = 0.9671
  x = 100 nm: t = 5510.486 min, rate = 0.0095 nm/min, Ci/C0 = 0.0089, order = 0.9911
  20 nm, terms x^2, x*sqrt, asinh: 104.762, 144.828, 87.307 min
  20 nm: x/L = 1.0476, asinh(x/L) = 0.9146
  thickness after 60 min: 5.222 nm
First-order law, same R0 and B, 20 nm: 22.095 min
Largest rate ratio half/first order: 1.2500 at x/L = 0.750
Linear-parabolic fit, 30 to 200 nm, 760 Torr:
  fitted parabolic constant: 253.90 nm^2/min
  extrapolated initial rate: 1.1401 nm/min
  extrapolated time at x = 0: 3.318 min
Reaction order, slow atom consumption: 0.5001
Reaction order, fast atom consumption: 1.0000
Neglected effects, 20 nm at 760 Torr:
  extra rate 1.5 nm/min, decay 7 nm: 14.862 min (-29.5 %)
  native oxide of 1 nm: 20.082 min (-4.8 %)
  dissociation shift D/kd = 10 nm: 22.214 min (+5.4 %)
  atomic transport ratio 0.1: 21.029 min (-0.3 %)
  k raised by 10 K at 2 eV, D and C0 fixed: 18.441 min (-12.5 %)
C0/N: 2.27e-06
Diffusion time x^2/D at 20 nm: 5.71e-04 s
Gas storage, relative thickness lag at x = 133.8 nm: 2.9e-07
verified
```
